# Computing the $Z_2$ invariant from Wilson loops, with a step criterion: test program

```python
# Z2 invariant nu from Wilson-loop phases theta_a(k2), 0<=k2<=pi (largest-gap tracking).
# Claim: with z_m the midpoint of the largest gap G_m on line m,
#   (-1)^nu = prod_m prod_a sgn[sin((th_a^{m+1}-z_m)/2) sin((th_a^{m+1}-z_{m+1})/2)]
# if each step h keeps every gap_l-L1 h1-2 L2 h positive and obeys
#   h*h1*sum_l 2 L1 L2/(gap_l-L1 h1-2 L2 h)^2 < G_m/2-2 EPS,
# L_j >= ||dH/dk_j||, h1=2pi/N, EPS = allowed loop error. With inversion nu equals the
# Fu-Kane parity index; without it, the obstruction integral of the Berry curvature F mod 2.
# Kane-Mele: t=1 (energy unit), t1 one bond, lso spin-orbit, lv staggering, lr Rashba,
# lb second-neighbour Rashba with sublattice sign. k1,k2 reduced (rad).
import numpy as np
from scipy.integrate import solve_ivp
pi = np.pi
EPS = 0.05
s0 = np.eye(2); sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]]); sz = np.diag([1., -1.])
LAT = np.array([[1, 0], [.5, 3**.5/2]])
dag = lambda a: np.conj(np.swapaxes(a, -1, -2))
circ = lambda a, b: np.abs((a-b+pi) % (2*pi)-pi)

def cross_s(r):
    d = r@LAT; d = d/np.linalg.norm(d)
    return sx*d[1]-sy*d[0]

class Model:
    def __init__(self, layers, g=0., gs=0.):
        ns = 2*len(layers); self.D = 2*ns; self.n = ns
        bA = [np.array(x)/3 for x in ((1, 1), (-2, 1), (1, -2))]
        nn = [bA, [-b for b in bA]]; hops = []
        for il, p in enumerate(layers):
            q = dict(t1=1., lso=.15, lv=0., lr=0., lb=0., sgn=1.); q.update(p)
            for sub in (0, 1):
                i = 2*il+sub; mu = 1-2*sub
                hops.append((i, i, np.zeros(2), mu*q['lv']*s0))
                for ib, b in enumerate(nn[sub]):
                    t = q['sgn']*(q['t1'] if ib == 0 else 1.)
                    hops.append((i, i+mu, b, t*s0+1j*q['lr']*cross_s(b)))
                    for c in nn[1-sub]:
                        r = b+c
                        if np.abs(r).max() > 1e-9:
                            x, y = c@LAT, b@LAT
                            nu = np.sign(x[0]*y[1]-x[1]*y[0])
                            hops.append((i, i, r, 1j*q['lso']*nu*sz+1j*q['lb']*mu*cross_s(r)))
        if len(layers) == 2:
            for sub in (0, 1):
                hops.append((sub, 2+sub, np.zeros(2), g*s0+1j*gs*sx))
                hops.append((2+sub, sub, np.zeros(2), g*s0-1j*gs*sx))
        self.T = np.zeros((len(hops), self.D, self.D), complex)
        self.r = np.array([h[2] for h in hops]); rows = np.zeros((ns, 2))
        for a, (i, j, r, B) in enumerate(hops):
            self.T[a, 2*i:2*i+2, 2*j:2*j+2] = B
            rows[i] += np.linalg.norm(B, 2)*np.abs(r)
        self.L = rows.max(0)
        self.tau = np.repeat([-1/6, 1/6]*len(layers), 2)  # both reduced components equal
        self.P = np.kron(np.eye(len(layers)), np.kron(sx, s0))
        self.Ty = np.kron(np.eye(ns), 1j*sy)
    def H(self, k1, k2, d=None):
        ph = np.exp(1j*(np.multiply.outer(k1, self.r[:, 0])+np.multiply.outer(k2, self.r[:, 1])))
        if d is not None: ph = ph*1j*self.r[:, d]
        return np.tensordot(ph, self.T, 1)
    def V(self, G1, G2): return np.exp(-1j*(G1+G2)*self.tau)

def links(M, u):
    nxt = np.concatenate([u[1:], M.V(2*pi, 0)[None, :, None]*u[:1]])
    a, _, b = np.linalg.svd(dag(u)@nxt)
    return a@b
def product(m):
    while len(m) > 1: m = m[0::2]@m[1::2]
    return m[0]
def phases(M, u): return np.sort(-np.angle(np.linalg.eigvals(product(links(M, u)))) % (2*pi))
def states(M, k2, N):
    E, U = np.linalg.eigh(M.H(2*pi*np.arange(N)/N, np.full(N, k2)))
    return E[:, M.n]-E[:, M.n-1], U[:, :, :M.n]
def theta(M, k2, N): return phases(M, states(M, k2, N)[1])
def match(a, b): return min(circ(a, np.roll(b, s)).max() for s in range(len(a)))
def biggest(th):
    gaps = np.diff(np.append(th, th[0]+2*pi)); i = gaps.argmax()
    return gaps[i], (th[i]+gaps[i]/2) % (2*pi)
def jump(z0, z1, th): return int(np.prod(np.sign(np.sin((th-z0)/2)*np.sin((th-z1)/2))) < 0)
def line(M, k2, N=64):
    while True:
        assert N <= 8192
        gap, u = states(M, k2, N)
        if M.L[0]*2*pi/N <= gap.min()/4:
            th = phases(M, u)
            if match(th, phases(M, u[::2])) <= EPS: return th, gap, N
        N *= 2
def safe_step(M, gap, N, G):
    L1, L2 = M.L; h1 = 2*pi/N; lo, hi = 0., (gap.min()-L1*h1)/(2*L2)
    for _ in range(30):
        h = (lo+hi)/2
        if h*h1*np.sum(2*L1*L2/(gap-L1*h1-2*L2*h)**2) < G/2-2*EPS: lo = h
        else: hi = h
    return lo
def certified(M):
    k = 0.; th, gap, N = line(M, k); nu = 0; steps = 0; gmin = gap.min()
    while k < pi:
        G, z = biggest(th); k = min(pi, k+safe_step(M, gap, N, G))
        th, gap, N = line(M, k, max(64, N//2))
        assert circ(th, z).min() > EPS
        nu ^= jump(z, biggest(th)[1], th); steps += 1; gmin = min(gmin, gap.min())
    return nu, steps, gmin
def tracked(M, nint, refine):
    ks = list(np.linspace(0, pi, nint+1)); ths = [line(M, k)[0] for k in ks]; i = 0; js = [0]
    while i < len(ks)-1:
        G, z = biggest(ths[i])
        if refine and match(ths[i], ths[i+1]) > G/4:
            assert len(ks) < 300
            km = (ks[i]+ks[i+1])/2; ks.insert(i+1, km); ths.insert(i+1, line(M, km)[0])
        else:
            js.append(jump(z, biggest(ths[i+1])[1], ths[i+1])); i += 1
    return sum(js) % 2, ks, ths, js
def curvature(M, k1, k2):
    E, U = np.linalg.eigh(M.H(k1, k2)); n = M.n
    den = E[..., None, :n]-E[..., n:, None]
    X = [dag(U[..., n:])@M.H(k1, k2, d)@U[..., :n]/den for d in (0, 1)]
    return 1j*(dag(X[0])@X[1]-dag(X[1])@X[0]), X, E[..., n]-E[..., n-1], U
def obstruction(M, n1=192, n2=96):
    k1, k2 = np.meshgrid(2*pi*np.arange(n1)/n1, pi*(np.arange(n2)+.5)/n2)
    F = curvature(M, k1.ravel(), k2.ravel())[0]
    flux = np.trace(F, axis1=1, axis2=2).real.sum()*(2*pi/n1)*(pi/n2)
    ends = []
    for k in (0., pi):
        th = theta(M, k, 256); z = biggest(th)[1]; ends.append(np.sum(z+(th-z) % (2*pi)))
    return (-flux-ends[1]+ends[0])/(2*pi), flux
def odd_counts(M):
    out = []
    for k2 in (0., pi):
        for k1 in (0., pi):
            Pk = M.V(2*k1, 2*k2)[:, None]*M.P; Hk = M.H(k1, k2)
            assert np.abs(Pk@Hk-Hk@Pk).max() < 1e-12
            u = np.linalg.eigh(Hk)[1][:, :M.n]; xi = np.linalg.eigvalsh(dag(u)@Pk@u)
            assert np.allclose(np.abs(xi), 1); out.append(int((xi < 0).sum()))
    return out

rng = np.random.default_rng(1)
for _ in range(300):  # sign rule against triangle function and explicit arc count
    th = rng.uniform(0, 2*pi, rng.choice([2, 4])); z0, z1 = rng.uniform(0, 2*pi, 2)
    tri = np.sin(z1-z0)+np.sin(th-z1)+np.sin(z0-th)
    arc = int(((th-z0) % (2*pi) < (z1-z0) % (2*pi)).sum()) % 2
    assert jump(z0, z1, th) == arc == int(np.prod(np.sign(tri)) < 0)

lso, lr, lv = .15, .2, .3
ex = Model([dict(lso=lso, lr=lr, lv=lv)])
ka, kb = rng.uniform(0, 2*pi, 2)
for p, inv in ((dict(lr=lr), 0), (dict(lv=lv), 0), (dict(t1=1.5, lb=.1), 1)):
    M = Model([p]); Hk = M.H(ka, kb); V = M.V(2*pi, 0)
    assert np.allclose(Hk, dag(Hk)) and np.allclose(M.Ty@Hk.conj()@dag(M.Ty), M.H(-ka, -kb))
    assert np.allclose(M.H(ka+2*pi, kb), V[:, None]*Hk*V.conj()[None, :])
    assert np.allclose(M.P@Hk@M.P, M.H(-ka, -kb)) == bool(inv)
print(f"example: lso={lso} t, lr={lr} t, lv={lv} t, EPS={EPS} rad")
m = 3*3**.5*lso; vc = m-9*lr**2/(4*m)
gapK = lambda v: np.diff(np.linalg.eigvalsh(Model([dict(lr=lr, lv=v)]).H(4*pi/3, 2*pi/3)))[1]
for v in (.3, .6, vc, .72, 1.): assert abs(gapK(v)-abs(2*m-v-np.hypot(v, 3*lr))) < 1e-12
print(f"m={m:.4f} t, critical lv={vc:.4f} t, gap at K={gapK(lv):.4f} t")

for k in (0., pi): assert circ(*theta(ex, k, 64)) < 1e-9
k2 = 1.3
assert match(theta(ex, k2, 64), theta(ex, -k2, 64)) < 1e-9 and circ(*theta(ex, k2, 64)) > .1
def rhs(k1, y):
    _, X, _, U = curvature(ex, k1, k2); B = U[:, 2:]@X[0]@dag(U[:, :2])
    return ((B+dag(B))@y.reshape(4, 2)).ravel()
u0 = np.linalg.eigh(ex.H(0., k2))[1][:, :2]
psi = solve_ivp(rhs, (0, 2*pi), u0.ravel(), method='DOP853', rtol=1e-10, atol=1e-12).y[:, -1].reshape(4, 2)
exact = np.sort(np.angle(np.linalg.eigvals(dag(ex.V(2*pi, 0)[:, None]*u0)@psi)) % (2*pi))
e1, e2 = (match(theta(ex, k2, N), exact) for N in (64, 128))
assert 3.5 < e1/e2 < 4.5 and e1 < match(theta(ex, k2, 64), theta(ex, k2, 32))
print(f"k2={k2} rad: theta(transport ODE)={exact[0]:.6f}, {exact[1]:.6f} rad")
print(f"loop error N=64: {e1:.3e}, N=128: {e2:.3e} rad, ratio {e1/e2:.3f}")

N = 512; k1 = 2*pi*np.arange(N)/N
F, X, gap, U = curvature(ex, k1, np.full(N, k2)); lk = links(ex, U[:, :, :2])
lam, w = np.linalg.eig(product(lk)); th0 = -np.angle(lam) % (2*pi); vel = np.zeros(2)
for l in range(N):
    vel -= np.diag(dag(w)@F[l]@w).real*2*pi/N; w = dag(lk[l])@w
dk = 1e-4; tp, tm = theta(ex, k2+dk, N), theta(ex, k2-dk, N)
fd = np.array([((tp[circ(tp, a).argmin()]-tm[circ(tm, a).argmin()]+pi) % (2*pi)-pi)/(2*dk) for a in th0])
assert np.abs(fd-vel).max() < 2e-3
nrm = lambda a: np.linalg.norm(a, 2, axis=(1, 2))
rateF = nrm(F).sum()*2*pi/N; rateL = np.sum(2*ex.L[0]*ex.L[1]/gap**2)*2*pi/N
assert np.abs(fd).max() < rateF < rateL
o = th0.argsort()
print(f"dtheta/dk2 curvature: {vel[o[0]]:.4f}, {vel[o[1]]:.4f}; finite diff: {fd[o[0]]:.4f}, {fd[o[1]]:.4f}")
print(f"velocity bounds: int||F||dk1={rateF:.4f}, int 2L1L2/gap^2 dk1={rateL:.3f}")
for M in (ex, Model([dict(lr=lr, lv=.6)]), Model([dict(lb=.1), dict(t1=3., sgn=-1.)], .2, .15)):
    qa, qb = rng.uniform(0, 2*pi, (2, 1500)); F, X, gap, _ = curvature(M, qa, qb)
    for d in (0, 1):
        nd = nrm(M.H(qa, qb, d)); assert (nd <= M.L[d]).all() and (nrm(X[d]) <= nd/gap+1e-12).all()
    assert (nrm(F) <= 2*nrm(X[0])*nrm(X[1])+1e-12).all()
    da, db = rng.uniform(-.1, .1, (2, 1500))
    assert (curvature(M, qa+da, qb+db)[2] >= gap-2*M.L[0]*abs(da)-2*M.L[1]*abs(db)).all()

th, gap, N = line(ex, 0.); G, z = biggest(th)
print(f"L1={ex.L[0]:.4f} t, L2={ex.L[1]:.4f} t; line k2=0: N={N}, min gap={gap.min():.4f} t")
print(f"G={G:.4f}, z={z:.4f}, budget={G/2-2*EPS:.4f}, certified first step={safe_step(ex, gap, N, G):.4f} rad")
nu, ks, ths, js = tracked(ex, 8, True)
print("endpoint-rule run: k2, theta1, theta2, z (rad), jump parity")
for k, t, j in zip(ks, ths, js): print(f" {k:.4f} {t[0]:.4f} {t[1]:.4f} {biggest(t)[1]:.4f} {j}")

print("no inversion (lso=0.15 t): lr, lv (t), nu, steps, endpoint lines, min gap (t), flux (rad), obstruction")
for r_, v_ in ((.2, .3), (.2, .6), (.2, .72), (.2, 1.), (0., .72), (0., .9)):
    M = Model([dict(lr=r_, lv=v_)]); nu, st, gm = certified(M); tr = tracked(M, 8, True)
    ob, fl = obstruction(M)
    assert abs(ob-round(ob)) < .02 and round(ob) % 2 == nu == tr[0] == int(v_ < m-9*r_**2/(4*m))
    print(f" {r_:.2f} {v_:.2f} {nu} {st} {len(tr[1])} {gm:.4f} {fl:.4f} {ob:.4f}")
M = Model([dict(lv=.72)]); uni = [tracked(M, n, False)[0] for n in range(1, 9)]
assert uni[0] == 0 and uni[1] == 0
print("lr=0, lv=0.72 t, unchecked uniform meshes of 1..8 intervals give nu =", uni)

def inversion_case(M, label):
    n = odd_counts(M); fk = (sum(n)//2) % 2; mult = []
    for i, k in enumerate((0., pi)):
        mult.append(int((circ(theta(M, k, 64), pi) < 1e-7).sum()))
        assert (mult[-1]-n[2*i+1]+n[2*i]) % 4 == 0
    t = theta(M, 1.1, 64); assert match(t, np.sort(-t % (2*pi))) < 1e-9
    nu, st, gm = certified(M); tr = tracked(M, 8, True); assert nu == fk == tr[0]
    print(f" {label} {n} {mult} {fk} {nu} {st} {len(tr[1])} {gm:.4f}")
    return fk
print("inversion (lso=0.15, lb=0.1 t): t1 (t), n_odd at (0,0),(pi,0),(0,pi),(pi,pi),")
print(" mult(-1) at k2=0,pi, Fu-Kane, nu, steps, endpoint lines, min gap (t)")
for t1 in (.5, 1., 1.5, 1.8, 2.2, 2.5, 3.):
    assert inversion_case(Model([dict(t1=t1, lb=.1)]), f"{t1:.1f}") == int(t1 < 2)
print("bilayers (g=0.2, gs=0.15, second lso=0.12 t): t1, t1', sign of second hopping")
for a, b, s in ((1., 1.4, 1.), (1., 3., -1.), (3., 3., -1.), (3., 1.4, 1.)):
    M = Model([dict(t1=a, lb=.1), dict(t1=b, lb=.1, lso=.12, sgn=s)], .2, .15)
    assert inversion_case(M, f"{a:.1f} {b:.1f} {s:+.0f}") == (int(a < 2)+int(b < 2)) % 2
print("PASS")
```

Running it gives:

```
example: lso=0.15 t, lr=0.2 t, lv=0.3 t, EPS=0.05 rad
m=0.7794 t, critical lv=0.6640 t, gap at K=0.5880 t
k2=1.3 rad: theta(transport ODE)=0.773916, 5.974592 rad
loop error N=64: 2.001e-04, N=128: 4.991e-05 rad, ratio 4.009
dtheta/dk2 curvature: 0.5327, -0.6517; finite diff: 0.5327, -0.6517
velocity bounds: int||F||dk1=0.7210, int 2L1L2/gap^2 dk1=9.637
L1=1.9597 t, L2=1.9597 t; line k2=0: N=64, min gap=2.0693 t
G=6.2832, z=3.3859, budget=3.0416, certified first step=0.2175 rad
endpoint-rule run: k2, theta1, theta2, z (rad), jump parity
 0.0000 0.2443 0.2443 3.3859 0
 0.3927 0.1028 0.3861 3.3860 0
 0.7854 0.5372 6.2342 3.3857 0
 1.1781 0.7114 6.0482 3.3798 0
 1.5708 0.9340 5.7532 3.3436 0
 1.9635 1.2425 5.0953 3.1689 0
 2.1598 1.4347 4.5457 6.1318 1
 2.3562 1.6448 3.9964 5.9622 0
 2.7489 2.1026 3.1965 5.7911 0
 3.1416 2.6114 2.6114 5.7530 0
no inversion (lso=0.15 t): lr, lv (t), nu, steps, endpoint lines, min gap (t), flux (rad), obstruction
 0.20 0.30 1 42 10 0.5890 1.5485 -1.0000
 0.20 0.60 1 67 12 0.1106 2.8749 -1.0000
 0.20 0.72 0 59 9 0.0986 -2.9695 -0.0000
 0.20 1.00 0 28 9 0.6089 -2.1554 0.0000
 0.00 0.72 1 58 12 0.1191 3.2022 -1.0000
 0.00 0.90 0 38 9 0.2427 -2.5146 0.0000
lr=0, lv=0.72 t, unchecked uniform meshes of 1..8 intervals give nu = [0, 0, 0, 0, 0, 0, 0, 0]
inversion (lso=0.15, lb=0.1 t): t1 (t), n_odd at (0,0),(pi,0),(0,pi),(pi,pi),
 mult(-1) at k2=0,pi, Fu-Kane, nu, steps, endpoint lines, min gap (t)
 0.5 [2, 2, 2, 0] [0, 2] 1 1 32 9 1.0000
 1.0 [2, 2, 2, 0] [0, 2] 1 1 24 9 1.5597
 1.5 [2, 2, 2, 0] [0, 2] 1 1 25 9 1.0000
 1.8 [2, 2, 2, 0] [0, 2] 1 1 29 10 0.4000
 2.2 [2, 2, 2, 2] [0, 0] 0 0 22 9 0.4000
 2.5 [2, 2, 2, 2] [0, 0] 0 0 15 9 1.0000
 3.0 [2, 2, 2, 2] [0, 0] 0 0 10 9 2.0000
bilayers (g=0.2, gs=0.15, second lso=0.12 t): t1, t1', sign of second hopping
 1.0 1.4 +1 [4, 4, 4, 0] [0, 4] 0 0 42 10 0.9336
 1.0 3.0 -1 [2, 2, 2, 0] [0, 2] 1 1 48 10 1.5000
 3.0 3.0 -1 [2, 2, 2, 2] [0, 0] 0 0 11 9 2.0525
 3.0 1.4 +1 [4, 4, 4, 2] [0, 2] 1 1 54 11 1.1107
PASS
```
